# Residual splitting under off-resonance continuous-wave decoupling: verification in Python

```python
"""Residual splitting under off-resonance continuous-wave decoupling.

Result under test: for a spin pair I,S with H/h = nuS Sz + delta Iz + nu1 Ix
+ J Iz Sz, the central S doublet is split by |nu_plus - nu_minus|, with
nu_pm = sqrt((delta +- J/2)^2 + nu1^2), which tends to |J delta|/W,
W = sqrt(delta^2 + nu1^2), when |J| << W.
J: coupling; delta: decoupler offset; nu1: decoupler amplitude;
nuS: offset of the observed spin S. All frequencies are in Hz.
"""
import numpy as np
import sympy as sp
from scipy.linalg import expm

sx = np.array([[0, 1], [1, 0]], complex) / 2
sz = np.array([[1, 0], [0, -1]], complex) / 2
raising = np.array([[0, 1], [0, 0]], complex)
one = np.eye(2)
Ix, Iz = np.kron(sx, one), np.kron(sz, one)
Sx, Sz, Splus = np.kron(one, sx), np.kron(one, sz), np.kron(one, raising)
NU_S = 12345.0  # keeps the S-up and S-down levels apart; subtracted from lines


def hamiltonian(J, delta, nu1):
    return NU_S * Sz + delta * Iz + nu1 * Ix + J * Iz @ Sz


def spectrum(J, delta, nu1):
    """S lines (position relative to nuS, share of intensity) from all 4 levels."""
    energy, vec = np.linalg.eigh(hamiltonian(J, delta, nu1))
    strength = abs(vec.conj().T @ Splus @ vec) ** 2 / 2
    lines = [(energy[a] - energy[b] - NU_S, strength[a, b])
             for a in range(4) for b in range(4) if strength[a, b] > 1e-16]
    return np.array(sorted(lines))


def central_splitting(J, delta, nu1):
    pos = spectrum(J, delta, nu1)[:, 0]
    mid = len(pos) // 2
    return pos[mid] - pos[mid - 1]


def effective(J, delta, nu1):
    """Derived formulas: nu_plus, nu_minus and the satellite fraction."""
    plus = np.hypot(delta + J / 2, nu1)
    minus = np.hypot(delta - J / 2, nu1)
    cos_theta = (delta**2 + nu1**2 - J**2 / 4) / (plus * minus)
    return plus, minus, (1 - cos_theta) / 2


def strong(J, delta, nu1):
    return abs(J * delta) / np.hypot(delta, nu1)


# Line positions, intensities and bounds against diagonalisation, random cases
rng = np.random.default_rng(4)
for _ in range(200):
    J = rng.uniform(-400, 400)
    delta = rng.uniform(-2000, 2000)
    nu1 = rng.uniform(50, 3000)
    plus, minus, sat = effective(J, delta, nu1)
    lines = spectrum(J, delta, nu1)
    if len(lines) != 4:  # satellites below the cut-off: J practically zero
        assert sat < 1e-12
        continue
    inner, outer = abs(plus - minus) / 2, (plus + minus) / 2
    assert np.allclose(lines[:, 0], [-outer, -inner, inner, outer], atol=1e-7)
    shares = [sat / 2, (1 - sat) / 2, (1 - sat) / 2, sat / 2]
    assert np.allclose(lines[:, 1], shares, atol=1e-9)
    D = lines[2, 0] - lines[1, 0]
    W = np.hypot(delta, nu1)
    assert abs(J * delta) / np.hypot(W, J / 2) - 1e-7 <= D
    assert D <= strong(J, delta, nu1) + 1e-7

# Symbolic series of the exact splitting in powers of J
j, d, n = sp.symbols("j d n", positive=True)
exact_sym = sp.sqrt((d + j / 2)**2 + n**2) - sp.sqrt((d - j / 2)**2 + n**2)
w = sp.sqrt(d**2 + n**2)
claimed = {1: d / w, 2: 0, 3: -d * n**2 / (8 * w**5)}
for order, coefficient in claimed.items():
    taylor = sp.diff(exact_sym, j, order).subs(j, 0) / sp.factorial(order)
    assert sp.simplify(taylor - coefficient) == 0

# Worked example
J, delta, nu1 = 150.0, 1000.0, 2500.0
W = np.hypot(delta, nu1)
plus, minus, sat = effective(J, delta, nu1)
lines = spectrum(J, delta, nu1)
D = central_splitting(J, delta, nu1)
approx = strong(J, delta, nu1)
correction = J**2 * nu1**2 / (8 * W**4)
sat_diag = lines[0, 1] + lines[3, 1]
sat_approx = J**2 * nu1**2 / (4 * W**4)

# Leading error and satellite fraction: remainder is of relative order (J/W)^2
for Jtest in (300.0, 150.0, 75.0):
    error = 1 - central_splitting(Jtest, delta, nu1) / strong(Jtest, delta, nu1)
    lead = Jtest**2 * nu1**2 / (8 * W**4)
    assert abs(error / lead - 1) < (Jtest / W)**2
    found = spectrum(Jtest, delta, nu1)[[0, 3], 1].sum()
    assert abs(found / (2 * lead) - 1) < (Jtest / W)**2

# Time signal by direct propagation of the density matrix
for t in np.linspace(0, 0.05, 23):
    U = expm(-2j * np.pi * hamiltonian(J, delta, nu1) * t)
    signal = np.trace(Splus @ U @ Sx @ U.conj().T) / np.trace(Splus @ Sx)
    signal *= np.exp(-2j * np.pi * NU_S * t)
    formula = ((1 - sat) * np.cos(np.pi * (plus - minus) * t)
               + sat * np.cos(np.pi * (plus + minus) * t))
    assert abs(signal - formula) < 1e-8

# Average of Iz over one turn about the effective field
H_field = delta * sz + nu1 * sx
average = np.zeros((2, 2), complex)
for k in range(16):
    U = expm(-2j * np.pi * H_field * k / (16 * W))
    average += U.conj().T @ sz @ U / 16
assert np.allclose(average, (delta / W) * H_field / W, atol=1e-12)

# Limits: on resonance, and without irradiation
D_on = central_splitting(J, 0.0, nu1)
D_off = central_splitting(J, delta, 0.0)
assert D_on < 1e-8 and abs(D_off - J) < 1e-8
# Far above the offset the simpler law J*delta/nu1 holds
assert abs(central_splitting(J, 50.0, 5000.0) / (J * 50 / 5000) - 1) < 2e-4

# Amplitude needed for a tolerated splitting
target = 1.0
nu1_needed = delta * np.sqrt((J / target)**2 - 1)
D_target = central_splitting(J, delta, nu1_needed)
assert abs(D_target - target) < 1e-5

# Outside the regime of validity
weak_delta, weak_nu1 = 20.0, 50.0
weak = spectrum(J, weak_delta, weak_nu1)
D_weak = weak[2, 0] - weak[1, 0]
approx_weak = strong(J, weak_delta, weak_nu1)
assert abs(approx_weak / D_weak - 1) > 0.2
assert weak[0, 1] + weak[3, 1] > 0.5

print("WORKED EXAMPLE")
print(f"coupling J = {J:.0f} Hz")
print(f"offset delta = {delta:.0f} Hz")
print(f"amplitude nu1 = {nu1:.0f} Hz")
print(f"effective field W = {W:.2f} Hz")
print(f"scaling factor delta/W = {delta / W:.5f}")
print(f"tilt of effective field from z = {np.degrees(np.arctan2(nu1, delta)):.2f} deg")
print(f"nu_plus = {plus:.4f} Hz")
print(f"nu_minus = {minus:.4f} Hz")
print(f"central splitting, diagonalisation = {D:.4f} Hz")
print(f"central splitting, strong formula = {approx:.4f} Hz")
print(f"strong formula with J^3 correction = {approx * (1 - correction):.4f} Hz")
print(f"lower bound on splitting = {J * delta / np.hypot(W, J / 2):.4f} Hz")
print(f"simpler law J*delta/nu1 = {J * delta / nu1:.4f} Hz")
print(f"relative error of strong formula = {approx / D - 1:.3e}")
print(f"satellite fraction, diagonalisation = {sat_diag:.4e}")
print(f"satellite fraction, leading formula = {sat_approx:.4e}")
print("four S lines relative to nuS (Hz) and intensity share:")
for position, share in lines:
    print(f"  {position:11.4f} Hz   {share:.6f}")
print("OFFSET SCAN at the same J and nu1")
print("  delta/Hz   diagonalised/Hz   strong formula/Hz")
for offset in (0.0, 100.0, 250.0, 500.0, 1000.0, 2000.0, 4000.0):
    value = abs(central_splitting(J, offset, nu1))
    print(f"  {offset:8.0f}   {value:15.4f}   {strong(J, offset, nu1):17.4f}")
print(f"splitting with nu1 = 0: {D_off:.4f} Hz")
print("AMPLITUDE FOR A TOLERATED SPLITTING at the same J and delta")
print(f"tolerated splitting = {target:.1f} Hz")
print(f"required nu1 = {nu1_needed:.0f} Hz = {nu1_needed / 1000:.1f} kHz")
print(f"diagonalised splitting there = {D_target:.6f} Hz")
print("WEAK FIELD, same J")
print(f"delta = {weak_delta:.0f} Hz, nu1 = {weak_nu1:.0f} Hz, "
      f"W = {np.hypot(weak_delta, weak_nu1):.2f} Hz")
print(f"central splitting, diagonalisation = {D_weak:.2f} Hz")
print(f"central splitting, strong formula = {approx_weak:.2f} Hz")
print(f"outer pair separation = {weak[3, 0] - weak[0, 0]:.2f} Hz")
print(f"outer pair intensity fraction = {weak[0, 1] + weak[3, 1]:.4f}")
print("OK")
```

Output:

```
WORKED EXAMPLE
coupling J = 150 Hz
offset delta = 1000 Hz
amplitude nu1 = 2500 Hz
effective field W = 2692.58 Hz
scaling factor delta/W = 0.37139
tilt of effective field from z = 68.20 deg
nu_plus = 2721.3278 Hz
nu_minus = 2665.6378 Hz
central splitting, diagonalisation = 55.6900 Hz
central splitting, strong formula = 55.7086 Hz
strong formula with J^3 correction = 55.6900 Hz
lower bound on splitting = 55.6870 Hz
simpler law J*delta/nu1 = 60.0000 Hz
relative error of strong formula = 3.344e-04
satellite fraction, diagonalisation = 6.6854e-04
satellite fraction, leading formula = 6.6885e-04
four S lines relative to nuS (Hz) and intensity share:
   -2693.4828 Hz   0.000334
     -27.8450 Hz   0.499666
      27.8450 Hz   0.499666
    2693.4828 Hz   0.000334
OFFSET SCAN at the same J and nu1
  delta/Hz   diagonalised/Hz   strong formula/Hz
         0            0.0000              0.0000
       100            5.9925              5.9952
       250           14.9190             14.9256
       500           29.4052             29.4174
      1000           55.6900             55.7086
      2000           93.6886             93.7043
      4000          127.1952            127.1997
splitting with nu1 = 0: 150.0000 Hz
AMPLITUDE FOR A TOLERATED SPLITTING at the same J and delta
tolerated splitting = 1.0 Hz
required nu1 = 149997 Hz = 150.0 kHz
diagonalised splitting there = 1.000000 Hz
WEAK FIELD, same J
delta = 20 Hz, nu1 = 50 Hz, W = 53.85 Hz
central splitting, diagonalisation = 33.02 Hz
central splitting, strong formula = 55.71 Hz
outer pair separation = 181.68 Hz
outer pair intensity fraction = 0.6707
OK
```
